# Uncovered fraction of a two-dimensional channel during island growth of a dielectric: verification in Python

```python
# Result under test: islands born at random at constant rate J per uncovered
# area per cycle, with rims advancing g per cycle from zero radius, leave the
# expected uncovered fraction U(N) = exp(-pi J g^2 N^3 / 3) after N cycles.
# Lengths are in nm and times in cycles. Further symbols:
#   n0 = density of islands already present at N = 0 (defect sites)
#   r0 = finite starting radius of an island
#   z  = height of the oxide above the sheet, for hemispherical islands
#   s  = relative standard deviation of a slowly varying nucleation rate
# The simulation rejects births on covered ground, as the real process does.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, gammainc
from scipy.stats import gamma as gamma_distribution

J = 5e-4            # nm^-2 per cycle
g = 0.1             # nm per cycle
N_end = 100         # cycles
n0 = 0.01           # nm^-2
r0 = 0.3            # nm
s = 0.5
channel = 1000.0    # nm, side of a square channel
gate_voltage = 1.0  # V
breakdown = 5.0     # MV/cm
NM2_PER_CM2 = 1e14
z_min = gate_voltage / (breakdown * 0.1)   # 1 MV/cm = 0.1 V/nm


def exponent(N):
    return np.pi * J * g**2 * N**3 / 3


def uncovered(N):
    return np.exp(-exponent(N))


def cycles_for(U):
    return (3 * np.log(1 / U) / (np.pi * J * g**2)) ** (1 / 3)


def thinner_than(z, N):
    return np.exp(-np.pi * J * (g**2 * N**3 / 3 - z**2 * N
                               + 2 * z**3 / (3 * g)))


def mean_height(N):
    return quad(lambda z: 1 - thinner_than(z, N), 0, g * N)[0]


def exponent_defects(N):
    return exponent(N) + np.pi * n0 * g**2 * N**2


def exponent_seed(N):
    return np.pi * J * (r0**2 * N + r0 * g * N**2 + g**2 * N**3 / 3)


def exponent_whole_cycles(N):
    return np.pi * J * g**2 * N * (N - 1) * (2 * N - 1) / 6


def uncovered_uneven(N):
    return (1 + s**2 * exponent(N)) ** (-1 / s**2)


N0 = (3 / (np.pi * J * g**2)) ** (1 / 3)


def island_density(N):
    return J * N0 * gamma(4 / 3) * gammainc(1 / 3, (N / N0)**3)


# ---- Simulation on a periodic square sheet ----
box = 200.0
runs = 24
rng = np.random.default_rng(12345)
probe = (np.arange(40) + 0.5) * box / 40


def periodic(delta):
    delta = np.abs(delta)
    return np.minimum(delta, box - delta)


def probe_distances(x, y):
    dx2 = periodic(probe[:, None] - x[None, :])**2
    dy2 = periodic(probe[:, None] - y[None, :])**2
    return np.sqrt(dx2[:, None, :] + dy2[None, :, :]).reshape(-1, len(x))


def accepted_births(x, y, t, seed):
    """Keep only births that fall on ground still bare at that moment."""
    keep = np.zeros(len(t), dtype=bool)
    ax, ay, at = np.empty(len(t)), np.empty(len(t)), np.empty(len(t))
    m = 0
    for i in range(len(t)):
        d2 = periodic(ax[:m] - x[i])**2 + periodic(ay[:m] - y[i])**2
        reach = seed + g * (t[i] - at[:m])
        if not np.any(d2 < reach**2):
            keep[i] = True
            ax[m], ay[m], at[m] = x[i], y[i], t[i]
            m += 1
    return keep


def cover_time(distance, t, seed):
    return (t + np.maximum(distance - seed, 0) / g).min(axis=1)


rows = []
for _ in range(runs):
    n = rng.poisson(J * box**2 * N_end)
    x, y = rng.uniform(0, box, n), rng.uniform(0, box, n)
    t = np.sort(rng.uniform(0, N_end, n))
    d = probe_distances(x, y)
    real = accepted_births(x, y, t, 0.0)
    t_real = cover_time(d[:, real], t[real], 0.0)
    # Births on covered ground must make no difference at any probe point.
    assert np.allclose(t_real, cover_time(d, t, 0.0), atol=1e-9)
    # With a finite seed radius the true process must lie inside the bracket.
    seeded = accepted_births(x, y, t, r0)
    t_seeded = cover_time(d[:, seeded], t[seeded], r0)
    t_seed_all = cover_time(d, t, r0)
    assert np.all(t_seeded <= t_real + 1e-9)
    assert np.all(t_seeded >= t_seed_all - 1e-9)
    # Islands present from the start, added to the random births.
    m0 = rng.poisson(n0 * box**2)
    d0 = probe_distances(rng.uniform(0, box, m0), rng.uniform(0, box, m0))
    t_defect = np.minimum(t_real, d0.min(axis=1) / g)
    # Height of hemispherical islands after 60 cycles.
    born = real & (t < 60)
    h2 = ((g * (60 - t[born]))**2 - d[:, born]**2).max(axis=1)
    height = np.sqrt(np.maximum(h2, 0))
    rows.append([np.mean(t_real > 40), np.mean(t_real > 60),
                 np.mean(t_real > 80), real.sum() / box**2,
                 np.mean(height < 2.0), height.mean(),
                 np.mean(t_defect > 40), np.mean(t_seed_all > 60),
                 np.mean(t_seeded > 60)])
rows = np.array(rows)
sim = rows.mean(axis=0)
err = rows.std(axis=0, ddof=1) / np.sqrt(runs)
predicted = np.array([uncovered(40), uncovered(60), uncovered(80),
                      island_density(N_end), thinner_than(2.0, 60),
                      mean_height(60), np.exp(-exponent_defects(40)),
                      np.exp(-exponent_seed(60))])
# 4.5 standard errors allow for sampling noise; the errors must be small too.
assert np.all(np.abs(sim[:8] - predicted) < 4.5 * err[:8]), (sim, predicted)
assert np.all(err[:8] < 0.08 * predicted)

# ---- Deterministic tests ----
# Sum of disc areas when births happen at the end of each whole cycle.
for N in (2, 7, N_end):
    direct = sum(J * np.pi * (g * (N - k))**2 for k in range(1, N + 1))
    assert np.isclose(direct, exponent_whole_cycles(N), rtol=1e-12)
# Cycle number for a target, found by root search on the integrated disc area.
for target in (0.5, 0.01, 1e-6):
    root = brentq(lambda N: quad(lambda a: J * np.pi * (g * a)**2, 0, N)[0]
                  + np.log(target), 1, 1000)
    assert np.isclose(root, cycles_for(target), rtol=1e-8)
# Final island density as the time integral of births on bare ground.
final_density = J * N0 * gamma(4 / 3)
births = quad(lambda N: J * uncovered(N), 0, 400, points=[50, 100])[0]
assert np.isclose(births, final_density, rtol=1e-7)
# Average over a gamma-distributed nucleation rate.
rate_law = gamma_distribution(1 / s**2, scale=s**2)
average = quad(lambda q: rate_law.pdf(q) * np.exp(-q * exponent(N_end)),
               0, 40, points=[0.5, 2, 5], epsabs=1e-12)[0]
assert np.isclose(average, uncovered_uneven(N_end), rtol=1e-6)
assert average > uncovered(N_end)

# ---- Printed numbers ----
print(f"Nucleation rate J = {J:.1e} nm^-2 per cycle")
print(f"  the same = {J * NM2_PER_CM2:.1e} cm^-2 per cycle")
print(f"Radial growth g = {g:.2f} nm per cycle")
print(f"Characteristic cycle number N0 = {N0:.2f} cycles")
for N in (20, 40, 60, 80, 100, 120):
    print(f"N = {N} cycles: exponent {exponent(N):.4f}, "
          f"uncovered {100 * uncovered(N):.4f} %")
for target in (0.5, 0.01):
    print(f"Cycles to reach {100 * target:.0f} % uncovered = "
          f"{cycles_for(target):.1f}")
print(f"Final island density = {final_density:.4f} nm^-2")
print(f"  the same = {final_density * NM2_PER_CM2:.2e} cm^-2")
print(f"Island spacing scale, density^(-1/2) = {final_density**-0.5:.2f} nm")
print(f"Simulation: {runs} sheets of side {box:.0f} nm")
for i, N in enumerate((40, 60, 80)):
    print(f"  N = {N}: simulated {100 * sim[i]:.2f} +- {100 * err[i]:.2f} %, "
          f"formula {100 * predicted[i]:.2f} %")
print(f"  islands at N = 100: simulated {sim[3]:.5f} +- {err[3]:.5f}, "
      f"formula {predicted[3]:.5f} nm^-2")
print(f"  below 2 nm at N = 60: simulated {100 * sim[4]:.2f} +- "
      f"{100 * err[4]:.2f} %, formula {100 * predicted[4]:.2f} %")
print(f"  mean height at N = 60: simulated {sim[5]:.3f} +- {err[5]:.3f}, "
      f"formula {predicted[5]:.3f} nm")
print(f"  N = 40 with defects: simulated {100 * sim[6]:.2f} +- "
      f"{100 * err[6]:.2f} %, formula {100 * predicted[6]:.2f} %")
print(f"  N = 60 with seed radius, true process: {100 * sim[8]:.2f} +- "
      f"{100 * err[8]:.2f} %")
print(f"  N = 60 with seed radius, lower bound: {100 * predicted[7]:.2f} %")
print(f"Effects at N = {N_end} cycles; basic law gives "
      f"{100 * uncovered(N_end):.3f} % uncovered")
print(f"  whole cycles, births at cycle end: exponent {exponent_whole_cycles(N_end):.4f}, "
      f"uncovered {100 * np.exp(-exponent_whole_cycles(N_end)):.3f} %")
print(f"  seed radius {r0:.1f} nm: lower bound "
      f"{100 * np.exp(-exponent_seed(N_end)):.3f} %")
print(f"  initial defects {n0:.2f} nm^-2 = {n0 * NM2_PER_CM2:.0e} cm^-2")
print(f"  defect part of exponent {np.pi * n0 * g**2 * N_end**2:.4f}, "
      f"uncovered {100 * np.exp(-exponent_defects(N_end)):.4f} %")
print(f"  uneven J, relative spread {s:.1f}: uncovered "
      f"{100 * uncovered_uneven(N_end):.3f} %")
print(f"  growth reach gN = {g * N_end:.1f} nm; channel side "
      f"{channel:.0f} nm")
print(f"  width reached from two opposite edges = "
      f"{100 * 2 * g * N_end / channel:.1f} %")
print(f"Mean oxide thickness at N = {N_end}: {mean_height(N_end):.2f} nm")
print(f"Gate voltage {gate_voltage:.1f} V, breakdown field "
      f"{breakdown:.1f} MV/cm")
print(f"Least thickness that holds the voltage = {z_min:.2f} nm")
print(f"Area bare or thinner than that, measured vertically = "
      f"{100 * thinner_than(z_min, N_end):.3f} %")
print(f"Expected bare area in the channel (uniform J, no edge effects) = "
      f"{uncovered(N_end) * channel**2:.0f} nm^2")
print(f"Cycles until that area is 1 nm^2 (uniform J, no edge effects) = "
      f"{cycles_for(1 / channel**2):.1f}")
print("OK")
```

It prints:

```
Nucleation rate J = 5.0e-04 nm^-2 per cycle
  the same = 5.0e+10 cm^-2 per cycle
Radial growth g = 0.10 nm per cycle
Characteristic cycle number N0 = 57.59 cycles
N = 20 cycles: exponent 0.0419, uncovered 95.8977 %
N = 40 cycles: exponent 0.3351, uncovered 71.5264 %
N = 60 cycles: exponent 1.1310, uncovered 32.2719 %
N = 80 cycles: exponent 2.6808, uncovered 6.8507 %
N = 100 cycles: exponent 5.2360, uncovered 0.5322 %
N = 120 cycles: exponent 9.0478, uncovered 0.0118 %
Cycles to reach 50 % uncovered = 51.0
Cycles to reach 1 % uncovered = 95.8
Final island density = 0.0257 nm^-2
  the same = 2.57e+12 cm^-2
Island spacing scale, density^(-1/2) = 6.24 nm
Simulation: 24 sheets of side 200 nm
  N = 40: simulated 71.44 +- 0.21 %, formula 71.53 %
  N = 60: simulated 31.81 +- 0.27 %, formula 32.27 %
  N = 80: simulated 6.80 +- 0.16 %, formula 6.85 %
  islands at N = 100: simulated 0.02580 +- 0.00010, formula 0.02570 nm^-2
  below 2 nm at N = 60: simulated 43.01 +- 0.32 %, formula 43.27 %
  mean height at N = 60: simulated 2.333 +- 0.013, formula 2.322 nm
  N = 40 with defects: simulated 43.65 +- 0.33 %, formula 43.27 %
  N = 60 with seed radius, true process: 26.67 +- 0.20 %
  N = 60 with seed radius, lower bound: 27.01 %
Effects at N = 100 cycles; basic law gives 0.532 % uncovered
  whole cycles, births at cycle end: exponent 5.1577, uncovered 0.575 %
  seed radius 0.3 nm: lower bound 0.328 %
  initial defects 0.01 nm^-2 = 1e+12 cm^-2
  defect part of exponent 3.1416, uncovered 0.0230 %
  uneven J, relative spread 0.5: uncovered 3.518 %
  growth reach gN = 10.0 nm; channel side 1000 nm
  width reached from two opposite edges = 2.0 %
Mean oxide thickness at N = 100: 7.43 nm
Gate voltage 1.0 V, breakdown field 5.0 MV/cm
Least thickness that holds the voltage = 2.00 nm
Area bare or thinner than that, measured vertically = 0.917 %
Expected bare area in the channel (uniform J, no edge effects) = 5322 nm^2
Cycles until that area is 1 nm^2 (uniform J, no edge effects) = 138.2
OK
```
